# When Boron-Oxygen Recombination Peaks During Degradation and Regeneration: a program that tests the result

```python
"""
Boron-oxygen centres: precursor A -> degraded B -> regenerated C.
Result under test: with constant first-order rates kd (A->B) and kr (B->C)
and only precursors at the start, recombination activity peaks at
    t_peak = ln(kd/kr)/(kd-kr).
A, B, C are fractions of all centres; only B recombines carriers.
Also tested: height, width, bounds, partly degraded start, back reaction
B->A (rate ka), and coincidence with the minimum effective lifetime.
Times in s, densities in cm^-3.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar


# ---------- derived formulas ----------
def peak_time(kd, kr, b=0.0):
    """Time of maximum B for B(0)=b, A(0)=1-b; needs (1-b)*kd > b*kr."""
    a = 1.0 - b
    if kd == kr:
        return (a - b) / (a * kd)
    ratio = a * kd**2 / (kr * (a * kd + b * (kd - kr)))
    return np.log(ratio) / (kd - kr)


def peak_height(kd, kr):
    if kd == kr:
        return np.exp(-1.0)
    r = kd / kr
    return r ** (-1.0 / (r - 1.0))


def degraded(t, kd, kr):
    return kd * (np.exp(-kr * t) - np.exp(-kd * t)) / (kd - kr)


def reversible_peak(kd, kr, ka):
    """Peak time and height when B also returns to A at rate ka."""
    total = kd + kr + ka
    root = np.sqrt(total**2 - 4 * kd * kr)
    fast, slow = (total + root) / 2, (total - root) / 2
    return (np.log(fast / slow) / (fast - slow),
            kd / fast * peak_height(fast, slow))


# ---------- independent kinetics: matrix exponential ----------
def populations(t, kd, kr, b=0.0, ka=0.0):
    rates = np.array([[-kd, ka, 0.0],
                      [kd, -kr - ka, 0.0],
                      [0.0, kr, 0.0]])
    return expm(rates * t) @ np.array([1.0 - b, b, 0.0])


def numeric_peak(kd, kr, b=0.0, ka=0.0):
    end = 5.0 / min(kd, kr)
    found = minimize_scalar(lambda t: -populations(t, kd, kr, b, ka)[1],
                            bounds=(0.0, end), method="bounded",
                            options={"xatol": 1e-9 * end})
    return found.x, -found.fun


for kd, kr in [(4.0, 0.5), (0.5, 4.0), (1.0, 1.0), (1.001, 1.0), (9.0, 0.6)]:
    t_num, b_num = numeric_peak(kd, kr)
    assert abs(t_num / peak_time(kd, kr) - 1) < 1e-5
    assert abs(b_num / peak_height(kd, kr) - 1) < 1e-9
    if kd != kr:
        for t in (0.1, 0.7, 2.0):
            assert abs(populations(t, kd, kr)[1] - degraded(t, kd, kr)) < 1e-10

# exchange of the rates: same time, different height
t_1, h_1 = numeric_peak(4.0, 0.5)
t_2, h_2 = numeric_peak(0.5, 4.0)
assert abs(t_1 / t_2 - 1) < 1e-5 and abs(h_1 - h_2) > 0.1

# bounds by arithmetic and geometric means of the rates
rng = np.random.default_rng(4)
for kd, kr in 10 ** rng.uniform(-0.7, 0.7, size=(20, 2)):
    t_num = numeric_peak(kd, kr)[0]
    assert 2 / (kd + kr) < t_num * (1 + 1e-5)
    assert t_num < (1 + 1e-5) / np.sqrt(kd * kr)

# partly degraded start, and the condition for a later maximum
for kd, kr, b in [(4.0, 0.5, 0.3), (1.0, 2.0, 0.2), (1.0, 1.0, 0.3)]:
    assert abs(numeric_peak(kd, kr, b)[0] / peak_time(kd, kr, b) - 1) < 1e-5
for kd, kr in [(4.0, 0.5), (1.0, 2.0)]:
    b_limit = kd / (kd + kr)
    for b, rises in [(b_limit - 0.02, True), (b_limit + 0.02, False)]:
        course = [populations(t, kd, kr, b)[1]
                  for t in np.linspace(0, 4, 2001)]
        assert (max(course) > course[0]) == rises

# back reaction: formula, and earlier peak for faster annealing
previous = numeric_peak(4.0, 0.5)[0]
for ka in (0.2, 1.0, 3.0):
    t_num, b_num = numeric_peak(4.0, 0.5, ka=ka)
    t_formula, b_formula = reversible_peak(4.0, 0.5, ka)
    assert abs(t_num / t_formula - 1) < 1e-5
    assert abs(b_num / b_formula - 1) < 1e-9
    assert t_num < previous
    previous = t_num

# ---------- worked example: illustrative values, Cz silicon at 400 K ----------
temperature = 400.0
KD, KR = 4e-3, 5e-4            # 1/s
p0, ni, n1 = 1e16, 5e12, 3e14  # cm^-3
n0, p1 = ni**2 / p0, ni**2 / n1
tau_background = 300e-6        # s
tau_n = 30e-6                  # s, electron capture time if B = 1
kappa = 10.0                   # electron/hole capture coefficient ratio
current_density = 38e-3        # A/cm^2
thickness = 160e-4             # cm
generation = current_density / (constants.e * thickness)


def srh_rate(excess, b):
    return (b / tau_n * excess * (n0 + p0 + excess)
            / (p0 + p1 + excess + kappa * (n0 + n1 + excess)))


def occupancy_rate(excess, b):
    """Net electron capture with occupancy from electron-hole balance."""
    n, p = n0 + excess, p0 + excess
    filled = (n + p1 / kappa) / (n + n1 + (p + p1) / kappa)
    return b / tau_n * (n * (1 - filled) - n1 * filled)


def steady_excess(b):
    """Positive root of the quadratic carrier balance."""
    offset = p0 + p1 + kappa * (n0 + n1)
    slope = 1 + kappa
    q2 = slope / tau_background + b / tau_n
    q1 = (offset / tau_background + b * (n0 + p0) / tau_n
          - generation * slope)
    q0 = -generation * offset
    return (-q1 + np.sqrt(q1**2 - 4 * q2 * q0)) / (2 * q2)


def balanced_excess(b):
    """Same density, found numerically from the trap occupancy."""
    return brentq(lambda x: x / tau_background + occupancy_rate(x, b)
                  - generation, 1e10, 1e17, rtol=1e-14)


densities = np.logspace(12, 18, 200)
direct = np.array([occupancy_rate(x, 1.0) for x in densities])
assert np.allclose(direct, srh_rate(densities, 1.0), rtol=1e-8)
assert np.all(np.diff(direct) > 0)
excess_course = [balanced_excess(b) for b in np.linspace(0, 1, 21)]
assert np.all(np.diff(excess_course) < 0)
for b in (0.0, 0.3, 1.0):
    assert abs(steady_excess(b) / balanced_excess(b) - 1) < 1e-8

t_star, b_star = peak_time(KD, KR), peak_height(KD, KR)
darkest = minimize_scalar(
    lambda t: balanced_excess(populations(t, KD, KR)[1]) / generation * 1e6,
    bounds=(0, 5000), method="bounded", options={"xatol": 1e-3})
assert abs(darkest.x / t_star - 1) < 1e-4

# curvature and 1 % window
h = 5.0
around = [populations(t_star + s, KD, KR)[1] for s in (-h, 0.0, h)]
curvature = (around[0] - 2 * around[1] + around[2]) / h**2
assert abs(curvature / (-KD * KR * b_star) - 1) < 1e-3
half_width = np.sqrt(0.02 / (KD * KR))


def window_edge(t):
    return populations(t, KD, KR)[1] - 0.99 * b_star


early = brentq(window_edge, 0.0, t_star)
late = brentq(window_edge, t_star, 5 * t_star)
assert abs((late - early) / (2 * half_width) - 1) < 0.03
t_five = brentq(lambda t: degraded(t, KD, KR) - 0.05, t_star, 20 / KR)

# ---------- effects left out of the simple model ----------
excess_peak = steady_excess(b_star)
ANNEAL, LOSS = 2e-4, 1e-5      # B->A and C->A, 1/s, rough
FAST_SHARE, FAST_FACTOR = 0.2, 10.0


def enlarged_peak(anneal=0.0, loss=0.0, fast=0.0, injection=False):
    """First maximum of total B in the enlarged rate equations."""
    share = np.array([1.0 - fast, fast])
    formation = KD * np.array([1.0, FAST_FACTOR])

    def change(t, y):
        a, b = y[:2], y[2:]
        scale_d = scale_r = 1.0
        if injection:
            excess = steady_excess(b.sum())
            scale_r = excess / excess_peak
            scale_d = ((p0 + excess) / (p0 + excess_peak)) ** 2
        c = share - a - b
        forward = scale_d * formation * a
        da = -forward + anneal * b + loss * c
        db = forward - (anneal + scale_r * KR) * b
        return np.concatenate([da, db])

    def top(t, y):
        return change(t, y)[2:].sum()

    top.direction = -1
    top.terminal = True
    run = solve_ivp(change, (0, 20000), np.concatenate([share, [0, 0]]),
                    events=top, rtol=1e-9, atol=1e-12)
    assert run.success and len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0][2:].sum()


base = enlarged_peak()
assert abs(base[0] / t_star - 1) < 1e-5
assert abs(base[1] / b_star - 1) < 1e-6
with_anneal = enlarged_peak(anneal=ANNEAL)
assert abs(with_anneal[0] / reversible_peak(KD, KR, ANNEAL)[0] - 1) < 1e-5
cases = [
    ("annealing B->A", with_anneal),
    ("loss C->A", enlarged_peak(loss=LOSS)),
    ("fast-forming share", enlarged_peak(fast=FAST_SHARE)),
    ("density-dependent rates", enlarged_peak(injection=True)),
    ("all four together", enlarged_peak(ANNEAL, LOSS, FAST_SHARE, True)),
]

boltzmann_ev = constants.k / constants.e
ENERGY_D, ENERGY_R = 0.5, 1.0  # eV, rough activation energies


def peak_at_temperature(temp):
    x = (1 / temperature - 1 / temp) / boltzmann_ev
    return peak_time(KD * np.exp(ENERGY_D * x), KR * np.exp(ENERGY_R * x))


# ---------- output ----------
print(f"temperature: {temperature:.0f} K")
print(f"degradation rate kd: {KD:.1e} 1/s")
print(f"regeneration rate kr: {KR:.1e} 1/s")
print(f"rate ratio kd/kr: {KD / KR:.1f}")
print(f"ln(kd/kr): {np.log(KD / KR):.4f}")
print(f"kd - kr: {KD - KR:.2e} 1/s")
print(f"peak time, formula: {t_star:.1f} s = {t_star / 60:.2f} min")
print(f"peak time, matrix exponential: {numeric_peak(KD, KR)[0]:.1f} s")
print(f"lower bound 2/(kd+kr): {2 / (KD + KR):.1f} s")
print(f"upper bound 1/sqrt(kd kr): {1 / np.sqrt(KD * KR):.1f} s")
at_peak = populations(t_star, KD, KR)
print(f"A, B, C at peak: {at_peak[0]:.4f}, {at_peak[1]:.4f}, {at_peak[2]:.4f}")
print(f"peak B with rates exchanged: {peak_height(KR, KD):.4f}")
print(f"1% half-width, parabola: {half_width:.1f} s")
print(f"1% window, full curve: {early:.1f} to {late:.1f} s")
print(f"B falls to 0.05 at: {t_five:.0f} s = {t_five / 60:.1f} min")
print(f"peak time if B(0)=0.3: {peak_time(KD, KR, 0.3):.1f} s")
print(f"largest B(0) with later peak: {KD / (KD + KR):.4f}")
print(f"hole density p0: {p0:.1e} cm^-3")
print(f"intrinsic density ni: {ni:.1e} cm^-3")
print(f"SRH densities n1, p1: {n1:.1e}, {p1:.1e} cm^-3")
print(f"capture ratio kappa: {kappa:.0f}")
print(f"electron capture time at B=1: {tau_n * 1e6:.0f} us")
print(f"background lifetime: {tau_background * 1e6:.0f} us")
print(f"photocurrent density: {current_density * 1e3:.0f} mA/cm^2")
print(f"wafer thickness: {thickness * 1e4:.0f} um")
print(f"generation rate: {generation:.3e} cm^-3 s^-1")
print(f"excess density at start: {steady_excess(0.0):.3e} cm^-3")
print(f"excess density at peak: {excess_peak:.3e} cm^-3")
print(f"effective lifetime at peak: {excess_peak / generation * 1e6:.1f} us")
print(f"time of minimum lifetime: {darkest.x:.1f} s")
print(f"trial rates B->A, C->A: {ANNEAL:.1e}, {LOSS:.1e} 1/s")
print(f"fast share, rate factor: {FAST_SHARE:.1f}, {FAST_FACTOR:.0f}")
for label, (time, height) in cases:
    print(f"{label}: t={time:.1f} s, shift={100 * (time / t_star - 1):+.1f}%, "
          f"B={height:.3f}")
print(f"activation energies d, r: {ENERGY_D:.1f}, {ENERGY_R:.1f} eV")
for step in (-5, 5):
    print(f"peak time at {temperature + step:.0f} K: "
          f"{peak_at_temperature(temperature + step):.1f} s")
print("verified")
```

Running it gives:

```
temperature: 400 K
degradation rate kd: 4.0e-03 1/s
regeneration rate kr: 5.0e-04 1/s
rate ratio kd/kr: 8.0
ln(kd/kr): 2.0794
kd - kr: 3.50e-03 1/s
peak time, formula: 594.1 s = 9.90 min
peak time, matrix exponential: 594.1 s
lower bound 2/(kd+kr): 444.4 s
upper bound 1/sqrt(kd kr): 707.1 s
A, B, C at peak: 0.0929, 0.7430, 0.1641
peak B with rates exchanged: 0.0929
1% half-width, parabola: 100.0 s
1% window, full curve: 501.0 to 702.3 s
B falls to 0.05 at: 6259 s = 104.3 min
peak time if B(0)=0.3: 503.1 s
largest B(0) with later peak: 0.8889
hole density p0: 1.0e+16 cm^-3
intrinsic density ni: 5.0e+12 cm^-3
SRH densities n1, p1: 3.0e+14, 8.3e+10 cm^-3
capture ratio kappa: 10
electron capture time at B=1: 30 us
background lifetime: 300 us
photocurrent density: 38 mA/cm^2
wafer thickness: 160 um
generation rate: 1.482e+19 cm^-3 s^-1
excess density at start: 4.447e+15 cm^-3
excess density at peak: 1.013e+15 cm^-3
effective lifetime at peak: 68.4 us
time of minimum lifetime: 594.1 s
trial rates B->A, C->A: 2.0e-04, 1.0e-05 1/s
fast share, rate factor: 0.2, 10
annealing B->A: t=583.4 s, shift=-1.8%, B=0.718
loss C->A: t=594.7 s, shift=+0.1%, B=0.743
fast-forming share: t=537.0 s, shift=-9.6%, B=0.747
density-dependent rates: t=543.2 s, shift=-8.6%, B=0.715
all four together: t=485.7 s, shift=-18.3%, B=0.704
activation energies d, r: 0.5, 1.0 eV
peak time at 395 K: 758.7 s
peak time at 405 K: 467.0 s
verified
```
